# GIDL-assisted erase: lag of a floating string body fed from both ends

## 1. Premises and conventions

A vertical NAND string has a floating body of length $L_s$, with coordinate $z$ from $0$ to $L_s$. An n+ line touches each end. For erase, both lines are ramped together:

$$V_{\rm line}(t)=St,\qquad S>0,\quad t\ge 0 .$$

Gate-induced drain leakage (GIDL) creates electron-hole pairs at each end. Electrons leave through the n+ line and holes enter the body.

Premises:

1. The word lines stay at 0 V. The body capacitance is to them alone, with constant value $c$ per length.
2. The body has constant resistance $r$ per length. Totals are $C=cL_s$ and $R=rL_s$.
3. Injected holes stay in the body: no recombination, no other leakage, no loss into the storage layer.
4. Each select gate follows its line at a fixed offset. The tunnelling field is modelled as $E=u/l$, where $u$ is the line potential minus the body potential at that end and $l$ is a fixed effective length.
5. Both ends are identical, with hole current
$$G(u)=A\left(\frac{u}{l}\right)^2 e^{-Bl/u}\quad(u>0),\qquad G(u)=0\quad(u\le 0).$$
6. The body starts at $V(z,0)=0$.

The **lag** is $w(z,t)=St-V(z,t)$. It is positive where the body is below the lines.

## 2. Equation of the body

Count current $I$ positive toward $+z$. Ohm's law and charge conservation give

$$I=-\frac1r\frac{\partial V}{\partial z},\qquad c\,\frac{\partial V}{\partial t}=-\frac{\partial I}{\partial z}
\quad\Rightarrow\quad rc\,\frac{\partial V}{\partial t}=\frac{\partial^2V}{\partial z^2}.$$

Insert $V=St-w$:

$$rc\,\frac{\partial w}{\partial t}=\frac{\partial^2 w}{\partial z^2}+rcS .$$

At $z=0$ the current into the body is $I=w_z/r$, so

$$w_z(0,t)=r\,G\big(w(0,t)\big),\qquad w_z(L_s,t)=-r\,G\big(w(L_s,t)\big).$$

The equations and the initial state are mirror-symmetric about $z=L_s/2$. The lag therefore keeps this symmetry, and no current crosses the midplane.

## 3. Steady ramp

The body follows the lines when every point rises at rate $S$, that is, when $w$ no longer depends on time. Then

$$w''=-rcS,\qquad w'(L_s/2)=0 .$$

Integrate twice and call the end value $u^*$:

$$\boxed{\,w_s(z)=u^*+\tfrac12\,rcS\,z(L_s-z)\,}$$

The slope at $z=0$ is $rcSL_s/2$. The end condition becomes

$$G(u^*)=\frac{cSL_s}{2}=\frac{CS}{2}.$$

Each end supplies half of the charging current. The largest lag lies at the middle:

$$w_s(L_s/2)=u^*+\frac{RCS}{8}.$$

The first term is the **junction lag**, needed to generate holes. The second is the **droop**, needed to move them.

**The steady profile bounds the lag from above.** Let $d=w_s-w$. It obeys $rc\,d_t=d_{zz}$ and starts at $d=w_s>0$. Suppose $d$ became negative. By the maximum principle for the diffusion equation, its negative minimum would be reached at an end, say $z=0$. There $w>w_s>0$, and since $G$ increases with $u$,

$$d_z(0)=r\,[G(w_s)-G(w)]<0 .$$

So $d$ would be lower just inside the string, which contradicts the minimum. The other end follows by symmetry. Hence $w\le w_s$ throughout the ramp, and the body potential is at least $St-w_s(z)$.

## 4. Required junction drop

Write $m$ for the number of feeding ends; here $m=2$. The current per end is $q=CS/m$. With $E^*=u^*/l$, the balance $A E^{*2}e^{-B/E^*}=q$ gives

$$u^*=\frac{Bl}{\ln\!\left[\dfrac{mA\,E^{*2}}{CS}\right]} .$$

This is implicit, because $E^*$ contains $u^*$. To solve it, set $x=B/E^*=Bl/u^*$:

$$x^2e^{x}=\frac{AB^2}{q}.$$

Take the positive square root and divide by 2:

$$\frac x2\,e^{x/2}=\frac B2\sqrt{\frac Aq}.$$

The Lambert function $W$ is defined by $W(y)e^{W(y)}=y$. Its branch for positive arguments gives

$$\boxed{\,u^*=\frac{Bl}{x},\qquad x=2\,W\!\left(\frac B2\sqrt{\frac{mA}{CS}}\right)\,}$$

There is one solution, because $G$ rises continuously from zero without bound.

## 5. Scaling with ramp rate, layers and ends

The logarithm of the current law is $\ln G=\ln(A/l^2)+2\ln u-Bl/u$. Hence

$$\frac{d\ln G}{d\ln u}=2+\frac{Bl}{u}
\quad\Rightarrow\quad
\frac{d\ln u^*}{d\ln q}=\frac{1}{2+x}.$$

The equation for $x$ can also be written

$$x+2\ln x=\ln\frac{AB^2}{q}.$$

As $q\to0$, $x\to\infty$ and $x/(x+2\ln x)\to1$. So $u^*$ approaches $Bl/\ln(AB^2/q)$ in ratio: the dependence is logarithmic in this limit.

Let the string have $N$ equal layers, with capacitance $C_1$ and resistance $R_1$ each. Then $C=NC_1$ and $R=NR_1$.

- Junction lag: $N$ and $S$ enter through the product $NS$, inside the logarithm.
- Droop: $RCS/8=N^2R_1C_1S/8$. It is linear in ramp rate and quadratic in layer count.

The total lag is thus not logarithmic once the droop counts.

**Comparison with one end.** The midplane carries no current. Half of a two-end string is therefore a one-end string with half the resistance and half the capacitance. Formulas for a one-end string with totals $R$ and $C$ follow by replacing $R\to2R$, $C\to2C$ in the two-end results:

$$G(u_1^*)=CS,\qquad w_{\max}=u_1^*+\frac{RCS}{2}.$$

The second feed cuts the droop by a factor of 4. For the junction lag, let $x_1$ and $x_2$ belong to one and two ends. Then

$$x_2-x_1+2\ln\frac{x_2}{x_1}=\ln2 .$$

Since $x_2>x_1$, it follows that $x_2-x_1<\ln2$, and

$$1<\frac{u_1^*}{u_2^*}=\frac{x_2}{x_1}<1+\frac{\ln2}{x_1}.$$

## 6. Run-in from the start of the ramp

Take the lumped limit $R\to0$, in which the body has one potential. Charge balance for two ends reads

$$C\frac{d}{dt}(St-u)=2G(u)
\quad\Rightarrow\quad
\frac{du}{dt}=S\left[1-\frac{G(u)}{G(u^*)}\right].$$

For $u<u^*$ the right side is positive, so the lag climbs toward $u^*$. With $\eta=u/u^*$,

$$\frac{G(\eta u^*)}{G(u^*)}=\eta^2e^{-x(1/\eta-1)} .$$

The time to reach a fraction $f<1$ of the steady lag is

$$t_f=\frac{u^*}{S}\int_0^f\frac{d\eta}{1-\eta^2e^{-x(1/\eta-1)}} .$$

The integrand is at least 1, so $t_f\ge fu^*/S$. The lines must first rise by about the junction drop before the body keeps pace.

## 7. Spreading time along the string

Now keep $R$ and disturb the steady ramp slightly: $w=w_s+p(z)e^{-t/\tau}$. Define the differential conductance of one end, using the slope from section 5:

$$g=G'(u^*)=\frac{CS}{2}\,\frac{2+x}{u^*}.$$

To first order in $p$,

$$p''=-k^2p,\quad k^2=\frac{rc}{\tau},\qquad p'(0)=rg\,p(0).$$

The symmetric solution is $p=\cos[k(z-L_s/2)]$. With $\theta=kL_s/2$, the end condition and the decay time are

$$\boxed{\,\theta\tan\theta=\frac{gR}{2},\qquad \tau=\frac{RC}{4\theta^2}\,}$$

On $0<\theta<\pi/2$ the left side rises from 0 to infinity. There is one root there, and it is the smallest positive one, so it gives the slowest symmetric mode.

**Splitting generation from spreading.** Define

$$s(\theta)=\frac{1-\theta\cot\theta}{\theta^2}.$$

Then $1/\theta^2=1/(\theta\tan\theta)+s(\theta)$, and the root condition gives

$$\tau=\frac{C}{2g}+\frac{RC}{4}\,s(\theta).$$

The partial-fraction expansion of the cotangent is

$$s(\theta)=\sum_{n=1}^{\infty}\frac{2}{n^2\pi^2-\theta^2}.$$

Every term increases with $\theta$. The limits are $s(0)=1/3$ and $s(\pi/2)=4/\pi^2$. Therefore

$$\boxed{\,\frac{C}{2g}+\frac{RC}{12}<\tau<\frac{C}{2g}+\frac{RC}{\pi^2}\,},\qquad
\frac{C}{2g}=\frac{u^*}{S(2+x)}.$$

The first term is the response time of the hole sources. The second is the diffusion of charge along the body.

If $gR\to\infty$, the end potentials are pinned to the ramp and $\theta\to\pi/2$:

$$\tau\to\frac{RC}{\pi^2}=\frac{rcL_s^2}{\pi^2}\quad\text{(two ends)},\qquad
\tau\to\frac{4rcL_s^2}{\pi^2}\quad\text{(one end)}.$$

The one-end value follows from the replacement in section 5. At finite $g$, a one-end string obeys $\theta\tan\theta=gR$ and $\tau=RC/\theta^2$, with $g=G'(u_1^*)$.

## 8. Hold after the ramp

Let the lines stop at $t'=0$ and stay constant. In the lumped limit, starting from $u=u^*$,

$$\frac{du}{dt'}=-\frac{2G(u)}{C}=-S\left(\frac{u}{u^*}\right)^2e^{x-Bl/u}.$$

Use $y=Bl/u$, so that $dy/dt'=-(Bl/u^2)\,du/dt'$. The factor $u^2$ cancels:

$$e^{y}\frac{dy}{dt'}=\frac{Bl\,S}{u^{*2}}e^{x}=\frac{xS}{u^*}e^{x}.$$

Integrate from $y=x$:

$$u(t')=\frac{Bl}{x+\ln\!\left(1+xSt'/u^*\right)} .$$

The remaining lag shrinks logarithmically during the hold.

## 9. Numerical illustration: string with GIDL from both ends

A model string has 128 layers. Both lines rise by 20 V in 200 µs and then hold for 1 ms. The assumed model parameters are:

| Assumed parameter | Value |
|---|---|
| $C_1$ per layer | 0.02 fF |
| $R_1$ per layer | 10⁷ Ω |
| $A$ | 3 × 10⁻¹⁴ A cm²/V² |
| $B$ | 2 × 10⁷ V/cm |
| $l$ | 40 nm |

**Charging current.** The totals are $C=$ 2.56 fF and $R=$ 1.28 × 10⁹ Ω. The ramp rate is $S=$ 100 V/ms. Each end must supply $CS/2=$ 0.128 nA.

**Junction lag.** The Lambert formula gives $x=$ 19.3. With $Bl=$ 80.0 V this means $u^*=$ 4.14 V and $E^*=$ 1.03 × 10⁶ V/cm.

**Comparison.** The same string fed from one end gives the second column.

| Quantity | Two ends | One end |
|---|---|---|
| Junction lag (V) | 4.14 | 4.28 |
| Droop (V) | 0.0410 | 0.164 |
| Largest steady lag (V) | 4.18 | 4.44 |
| Slowest symmetric (two ends) or slowest (one end) decay time (µs) | 2.22 | 3.24 |

**Body potential.** By the bound of section 3, the middle of the two-end string stands at no less than 15.8 V when the ramp ends.

**Times.** In the lumped limit the lag reaches a fraction 0.99 of $u^*$ after 43.9 µs, within the ramp. For the two-end decay time, the source term $C/(2g)$ is 1.94 µs and the pinned-end diffusion time $RC/\pi^2$ is 0.332 µs. The hole sources, rather than diffusion, set the larger part of the decay time in this model.

**Faster ramp.** At ten times the ramp rate, the two-end junction lag rises to 4.63 V, while the droop rises tenfold to 0.410 V.

**Hold.** At the original ramp rate, the lumped lag falls from 4.14 V to 3.14 V during the hold.